**Alternating hopping rates and the harmonic-mean diffusion coefficient**

The program tests $D=2l^2k_1k_2/(k_1+k_2)$ for equal-energy sites a distance $l$ apart, where $k_1$ and $k_2$ are the alternating bond rates per direction. It asserts that this formula agrees with the steady flux through a finite membrane and with the decay rate of a long density wave. Propagation of the master equation confirms the full time dependence of the mean-square displacement, from the arithmetic-mean slope at short times to the harmonic-mean slope at long times. A random-walk simulation confirms the probability that a hop is reversed by the next one, and finite differences confirm the apparent activation energies. For barriers of 1.10 and 1.30 eV at 1273 K the output gives $D=2.0\times10^{-8}$ cm²/s, while the arithmetic mean is 2.09 times as large. Further assertions cover the formulas for cross-linked chains, unequal site energies and tunnelling, and the leading anharmonic correction for a cosine well. In the cases computed, detours and unequal sites change $D$ by factors of about 1.4 to 2.1, whereas anharmonicity changes the rates by under 3% and tunnelling by less than 0.01%.

## Program and output

```python
"""Diffusion on a chain of equal-energy sites with alternating bond rates.

Result under test: D = 2 l^2 k1 k2 / (k1 + k2), not l^2 (k1 + k2) / 2.
l       : distance between neighbouring sites
k1, k2  : hopping rates of the two kinds of bond, per direction
D       : long-time diffusion coefficient, half the growth rate of <x^2>
Even sites (A) have bond k1 on the right and k2 on the left; odd sites (B)
have them the other way round. Rates follow k = nu exp(-E / kB T).
"""
import numpy as np
from scipy import constants

KB_EV = constants.k / constants.e          # eV/K
H_EV = constants.h / constants.e           # eV s


def chain_d(k1, k2, spacing=1.0):
    return 2 * spacing**2 * k1 * k2 / (k1 + k2)


def arithmetic_d(k1, k2, spacing=1.0):
    return spacing**2 * (k1 + k2) / 2


def msd_formula(k1, k2, t):
    total = k1 + k2
    transient = (k1 - k2)**2 / (2 * total**2) * (1 - np.exp(-2 * total * t))
    return 2 * chain_d(k1, k2) * t + transient


def local_d_formula(k1, k2, t):
    total = k1 + k2
    loss = (k1 - k2)**2 / (2 * total) * (1 - np.exp(-2 * total * t))
    return total / 2 - loss


def bloch_d(n_sites, bonds, q=1e-3):
    """D from the slowest decay rate D q^2 of a density wave.

    bonds: (site i, site j, displacement i to j, rate i->j, rate j->i)
    """
    g = np.zeros((n_sites, n_sites), dtype=complex)
    for i, j, dx, forward, backward in bonds:
        g[j, i] += forward * np.exp(-1j * q * dx)
        g[i, i] -= forward
        g[i, j] += backward * np.exp(1j * q * dx)
        g[j, j] -= backward
    return -np.max(np.linalg.eigvals(g).real) / q**2


# Example parameters (round values)
spacing_nm = 0.4
spacing_cm = spacing_nm * 1e-7
nu = 1.0e12                                # 1/s
e1, e2 = 1.1, 1.3                          # eV
temp, temp_low = 1273.0, 1073.0            # K


def tst_rate(barrier, temperature):
    return nu * np.exp(-barrier / (KB_EV * temperature))


kt_ev = KB_EV * temp
k1, k2 = tst_rate(e1, temp), tst_rate(e2, temp)
total = k1 + k2
r1, r2 = k1 / k2, 1.0                      # rates in units of k2

# Test: mean-square displacement from the full master equation
half = 100
sites = np.arange(-half, half + 1)
generator = np.zeros((sites.size, sites.size))
for a in range(sites.size - 1):
    rate = r1 if sites[a] % 2 == 0 else r2
    generator[a, a + 1] += rate
    generator[a + 1, a] += rate
    generator[a, a] -= rate
    generator[a + 1, a + 1] -= rate
values, vectors = np.linalg.eigh(generator)


def msd_master(t, start):
    a = start + half
    p = vectors @ (np.exp(values * t) * vectors[a])
    return np.sum(p * (sites - start)**2)


for start in (0, 1):
    for t in (0.001, 0.05, 0.2, 1.0, 5.0, 20.0):
        assert np.isclose(msd_master(t, start), msd_formula(r1, r2, t),
                          rtol=1e-7, atol=1e-10)
    for t in (0.01, 0.1, 1.0, 10.0):
        dt = 1e-3
        slope = (msd_master(t + dt, start)
                 - msd_master(t - dt, start)) / (4 * dt)
        # central difference leaves an error of order dt^2
        assert np.isclose(slope, local_d_formula(r1, r2, t), rtol=1e-4)

# Test: steady flux through a membrane with fixed end occupancies
n_bonds = 40
bond_rates = np.array([r1 if b % 2 == 0 else r2 for b in range(n_bonds)])
matrix = np.diag(bond_rates[:-1] + bond_rates[1:])
matrix -= np.diag(bond_rates[1:-1], 1) + np.diag(bond_rates[1:-1], -1)
source = np.zeros(n_bonds - 1)
source[0] = bond_rates[0]
occupancy = np.linalg.solve(matrix, source)
flux = bond_rates[0] * (1 - occupancy[0])
assert np.isclose(flux * n_bonds, chain_d(r1, r2), rtol=1e-9)

# Test: decay of a long density wave, several rate ratios
for ratio in (1.0, 0.3, r1, 50.0):
    wave_d = bloch_d(2, [(0, 1, 1, ratio, ratio), (1, 0, 1, 1.0, 1.0)])
    assert np.isclose(wave_d, chain_d(ratio, 1.0), rtol=1e-4)
wave_d = bloch_d(2, [(0, 1, 1, r1, r1), (1, 0, 1, r2, r2)])
assert arithmetic_d(r1, r2) > 1.5 * wave_d

# Test: probability that a hop is reversed by the next one
reversal = (k1**2 + k2**2) / total**2
rng = np.random.default_rng(7)
position = np.zeros(4000, dtype=int)
previous = np.zeros(4000, dtype=int)
reversed_hops, counted = 0, 0
for step in range(200):
    p_right = np.where(position % 2 == 0, k1, k2) / total
    hop = np.where(rng.random(position.size) < p_right, 1, -1)
    if step > 0:
        reversed_hops += np.sum(hop == -previous)
        counted += hop.size
    position += hop
    previous = hop
reversal_sim = reversed_hops / counted
assert abs(reversal_sim - reversal) < 0.004   # over five standard errors

# Test: apparent activation energies by finite differences
e_app = (k2 * e1 + k1 * e2) / total
e_arith = (k1 * e1 + k2 * e2) / total


def log_slope(law):
    beta, db = 1 / kt_ev, 1e-4
    logs = []
    for b in (beta + db, beta - db):
        t_b = 1 / (KB_EV * b)
        logs.append(np.log(law(tst_rate(e1, t_b), tst_rate(e2, t_b))))
    return -(logs[0] - logs[1]) / (2 * db)


assert np.isclose(log_slope(chain_d), e_app, atol=1e-6)
assert np.isclose(log_slope(arithmetic_d), e_arith, atol=1e-6)


# Neglected effect: detours between two out-of-phase, cross-linked chains
def ladder_d(a, b, cross):
    return (a + b) / 2 - (a - b)**2 / (2 * (a + b + cross))


for cross in (0.1, r1, 1000.0):
    bonds = [(0, 1, 1, r1, r1), (1, 0, 1, r2, r2),
             (2, 3, 1, r2, r2), (3, 2, 1, r1, r1),
             (0, 2, 0, cross, cross), (1, 3, 0, cross, cross)]
    assert np.isclose(bloch_d(4, bonds), ladder_d(r1, r2, cross), rtol=1e-4)
detour_factor = ladder_d(r1, r2, r1) / chain_d(r1, r2)

# Neglected effect: B sites raised, A sites and saddles held fixed
site_shift = 0.1                           # eV
boost = np.exp(site_shift / kt_ev)
shift_factor = 2 / (1 + 1 / boost)
shifted = bloch_d(2, [(0, 1, 1, r1, r1 * boost), (1, 0, 1, r2 * boost, r2)])
assert np.isclose(shifted / chain_d(r1, r2), shift_factor, rtol=1e-4)


# Neglected effect: anharmonic well, cosine potential, mass = kB T = 1
# Each barrier is treated in its own symmetric well. On the chain both exits
# of a site share one well, so anharmonicity scales both rates equally.
def cosine_rate_ratio(barrier):
    x = np.arange(4000) / 4000
    well = np.mean(np.exp(-barrier / 2 * (1 - np.cos(2 * np.pi * x))))
    one_way = np.exp(-barrier) / np.sqrt(2 * np.pi) / well
    frequency = np.sqrt(barrier / 2)
    return one_way / (frequency * np.exp(-barrier))


assert abs((1 - cosine_rate_ratio(200.0)) * 800 - 1) < 0.02
anharmonic1 = cosine_rate_ratio(e1 / kt_ev)
anharmonic2 = cosine_rate_ratio(e2 / kt_ev)

# Neglected effect: tunnelling through a parabolic barrier of frequency nu
quantum = H_EV * nu / kt_ev
tunnel = (quantum / 2) / np.sin(quantum / 2)
step_e = 5e-4
energy = np.arange(-0.5, 45.0, step_e)     # from barrier top, in kB T
thermal = np.exp(-energy) / (1 + np.exp(-2 * np.pi * energy / quantum))
assert abs(np.sum(thermal) * step_e - tunnel) < 1e-7

d_true = chain_d(k1, k2, spacing_cm)
d_arith = arithmetic_d(k1, k2, spacing_cm)
k1_low, k2_low = tst_rate(e1, temp_low), tst_rate(e2, temp_low)
d_low = chain_d(k1_low, k2_low, spacing_cm)
d_arith_low = arithmetic_d(k1_low, k2_low, spacing_cm)

print(f"site spacing l = {spacing_nm:.2f} nm")
print(f"attempt frequency nu = {nu:.2e} 1/s")
print(f"barriers E1, E2 = {e1:.2f}, {e2:.2f} eV")
print(f"temperature T = {temp:.0f} K, kB T = {kt_ev:.4f} eV")
print(f"k1 = {k1:.3e} 1/s")
print(f"k2 = {k2:.3e} 1/s")
print(f"k1/k2 = {k1 / k2:.3f}")
print(f"K = k1 + k2 = {total:.3e} 1/s")
print(f"harmonic mean rate = {chain_d(k1, k2):.3e} 1/s")
print(f"arithmetic mean rate = {total / 2:.3e} 1/s")
print(f"D (harmonic, correct) = {d_true:.3e} cm2/s")
print(f"D (arithmetic, wrong) = {d_arith:.3e} cm2/s")
print(f"arithmetic/correct = {d_arith / d_true:.3f}")
print(f"D from density-wave decay = {wave_d * k2 * spacing_cm**2:.3e} cm2/s")
print(f"D from membrane flux = {flux * n_bonds * k2 * spacing_cm**2:.3e} cm2/s")
print(f"relaxation time 1/(2K) = {1e9 / (2 * total):.2f} ns")
for multiple in (0, 1, 3, 5):
    t = multiple / (2 * total)
    ratio = local_d_formula(k1, k2, t) / chain_d(k1, k2)
    print(f"D(t)/D at t = {multiple}/(2K): {ratio:.3f}")
print(f"reversal probability, formula = {reversal:.4f}")
print(f"reversal probability, simulated = {reversal_sim:.4f}")
print(f"apparent activation energy, correct = {e_app:.3f} eV")
print(f"apparent activation energy, arithmetic = {e_arith:.3f} eV")
print(f"lower temperature = {temp_low:.0f} K")
print(f"k1, k2 at lower T = {k1_low:.3e}, {k2_low:.3e} 1/s")
print(f"D at lower T = {d_low:.3e} cm2/s")
print(f"arithmetic/correct at lower T = {d_arith_low / d_low:.3f}")
print(f"detours, cross-link rate k1: D times {detour_factor:.3f}")
print(f"detours, fast cross-link limit: D times {d_arith / d_true:.3f}")
print(f"B sites raised by {site_shift:.2f} eV: D times {shift_factor:.3f}")
print(f"separate symmetric wells, k1 times {anharmonic1:.4f}, k2 times {anharmonic2:.4f}")
print(f"h nu/(kB T) = {quantum:.4f}")
print(f"tunnelling factor minus 1 = {tunnel - 1:.2e}")
print("OK")
```

Output:

```
site spacing l = 0.40 nm
attempt frequency nu = 1.00e+12 1/s
barriers E1, E2 = 1.10, 1.30 eV
temperature T = 1273 K, kB T = 0.1097 eV
k1 = 4.417e+07 1/s
k2 = 7.134e+06 1/s
k1/k2 = 6.191
K = k1 + k2 = 5.130e+07 1/s
harmonic mean rate = 1.228e+07 1/s
arithmetic mean rate = 2.565e+07 1/s
D (harmonic, correct) = 1.965e-08 cm2/s
D (arithmetic, wrong) = 4.104e-08 cm2/s
arithmetic/correct = 2.088
D from density-wave decay = 1.965e-08 cm2/s
D from membrane flux = 1.965e-08 cm2/s
relaxation time 1/(2K) = 9.75 ns
D(t)/D at t = 0/(2K): 2.088
D(t)/D at t = 1/(2K): 1.400
D(t)/D at t = 3/(2K): 1.054
D(t)/D at t = 5/(2K): 1.007
reversal probability, formula = 0.7606
reversal probability, simulated = 0.7605
apparent activation energy, correct = 1.272 eV
apparent activation energy, arithmetic = 1.128 eV
lower temperature = 1073 K
k1, k2 at lower T = 6.814e+06, 7.835e+05 1/s
D at lower T = 2.249e-09 cm2/s
arithmetic/correct at lower T = 2.703
detours, cross-link rate k1: D times 1.503
detours, fast cross-link limit: D times 2.088
B sites raised by 0.10 eV: D times 1.427
separate symmetric wells, k1 times 0.9721, k2 times 0.9769
h nu/(kB T) = 0.0377
tunnelling factor minus 1 = 5.92e-05
OK
```
